# Attachment instability of an electronegative plasma at fixed current density: a numerical check

```python
"""Attachment instability of an electronegative plasma at fixed current density.

Result under test: with negative ions frozen, an electron perturbation grows at
    gamma_f = s*G - (nu_a - nu_i),   G = nu_a*h_a - nu_i*h_i,
where nu_a, nu_i are attachment and ionization frequencies per electron,
h_a, h_i their logarithmic slopes in the field, and 1/s the logarithmic slope
of the electron drift speed. With negative ions free to respond, the trace and
determinant of the two-species linear problem decide stability.
n, m, p: electron, negative-ion, positive-ion density (cm^-3); x: E/N in Td;
kd: detachment rate per negative ion (1/s); alpha = m/n.
Lengths are in cm, fields in V/cm. All rate data are rough model parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, fsolve

QE = const.e
EPS0 = const.epsilon_0 / 100.0            # F/cm
T_GAS = 300.0                             # K
PRESSURE = 1.0                            # Torr
N_GAS = PRESSURE * const.torr / (const.k * T_GAS) * 1e-6
TD = 1e-17                                # V cm^2
A_ATT, B_ATT = 1e-10, 100.0               # cm^3/s, Td
A_ION, B_ION = 4e-9, 500.0                # cm^3/s, Td
V_REF, X_REF, V_SLOPE = 7e6, 50.0, 0.8    # cm/s, Td, dimensionless
BETA = 1e-7                               # ion-ion recombination, cm^3/s
N_DET, K_DET = 3e14, 2e-10                # detacher density, coefficient
KD = N_DET * K_DET
X0 = 55.0


def nu_att(x):
    return N_GAS * A_ATT * np.exp(-B_ATT / x)


def nu_ion(x):
    return N_GAS * A_ION * np.exp(-B_ION / x)


def drift(x):
    return V_REF * (x / X_REF) ** V_SLOPE


def sources(n, m, p, x, kd, beta_e=0.0, wall=0.0):
    """Net production of electrons, negative ions and positive ions."""
    se = (nu_ion(x) - nu_att(x)) * n + kd * m - beta_e * n * p - wall * p
    sm = nu_att(x) * n - kd * m - BETA * m * p
    sp = nu_ion(x) * n - BETA * m * p - beta_e * n * p - wall * p
    return np.array([se, sm, sp])


def steady(x, kd=KD):
    alpha = (nu_att(x) - nu_ion(x)) / kd
    p = nu_ion(x) / (alpha * BETA)
    n = p / (1 + alpha)
    return n, alpha * n


def field_at_current(n, flux):
    """Reduced field that keeps the electron flux n*v equal to flux."""
    return X_REF * (flux / (n * V_REF)) ** (1 / V_SLOPE)


def jacobian(n, m, x, kd, fixed_current=True):
    """Complex-step derivative of the nonlinear two-species balances."""
    flux = n * drift(x)
    jac = np.zeros((2, 2))
    for col in range(2):
        state = [complex(n), complex(m)]
        step = 1e-20 * abs(state[col])
        state[col] += 1j * step
        xx = field_at_current(state[0], flux) if fixed_current else x
        rate = sources(state[0], state[1], state[0] + state[1], xx, kd)
        jac[:, col] = rate[:2].imag / step
    return jac


def numeric_growth(x, kd=KD):
    return np.linalg.eigvals(jacobian(*steady(x, kd), x, kd)).real.max()


def derived(x, kd=KD):
    """Derived frozen growth rate, trace, determinant, and G."""
    a, i = nu_att(x), nu_ion(x)
    s = 1 / V_SLOPE
    g_big = a * B_ATT / x - i * B_ION / x
    alpha = (a - i) / kd
    q = (1 + 2 * alpha) / (1 + alpha)
    frozen = s * g_big - (a - i)
    trace = frozen - ((a - i) + q * i) / alpha
    det = i / alpha * ((a - i) * (1 + s * B_ION / x) - q * s * g_big)
    return frozen, trace, det, g_big


def roots(trace, det):
    disc = np.sqrt(complex(trace**2 / 4 - det))
    return trace / 2 + disc, trace / 2 - disc


# Linear formulas against the Jacobian of the nonlinear balances
for x in (45.0, 55.0, 65.0, 75.0, 90.0):
    for kd in (KD, 10 * KD, KD / 10):
        n, m = steady(x, kd)
        balance = sources(n, m, n + m, x, kd)
        assert np.max(np.abs(balance)) < 1e-9 * nu_att(x) * n
        jac = jacobian(n, m, x, kd)
        frozen, trace, det, _ = derived(x, kd)
        scale = nu_att(x)
        assert abs(jac[0, 0] - frozen) < 1e-8 * scale
        assert abs(np.trace(jac) - trace) < 1e-8 * scale
        assert abs(np.linalg.det(jac) - det) < 1e-8 * scale**2
        held = np.linalg.eigvals(jacobian(n, m, x, kd, False))
        assert held.real.max() < 0        # fixed field: stable

# Static current-field slope, and slope with negative ions frozen
H = 1e-4
for x in (55.0, 75.0):
    n, m = steady(x)
    frozen, trace, det, g_big = derived(x)
    diff = nu_att(x) - nu_ion(x)
    hi, lo = x * np.exp(H), x * np.exp(-H)
    static = np.log(steady(hi)[0] * drift(hi)
                    / (steady(lo)[0] * drift(lo))) / (2 * H)
    expect = nu_ion(x) * KD * static / V_SLOPE
    assert abs(det - expect) < 1e-5 * abs(det)

    def fast_density(xx):
        return brentq(lambda u: sources(u * n, m, u * n + m, xx, KD)[0]
                      / (n * diff), 0.5, 2.0, xtol=1e-14) * n
    fast = np.log(fast_density(hi) * drift(hi)
                  / (fast_density(lo) * drift(lo))) / (2 * H)
    assert abs(frozen + diff * fast / V_SLOPE) < 1e-5 * diff
    if x == X0:
        static0, fast0 = static, fast
assert static0 > 0 and fast0 < 0


# Nonlinear time evolution at fixed current
def evolve(x, kick, times):
    n, m = steady(x)
    flux, unit = n * drift(x), nu_att(x)

    def rhs(_, y):
        ne, nm = y[0] * n, y[1] * m
        r = sources(ne, nm, ne + nm, field_at_current(ne, flux), KD)
        return [r[0] / (n * unit), r[1] / (m * unit)]
    sol = solve_ivp(rhs, (0, times[-1] * unit), [1 + kick, 1.0],
                    method="DOP853", t_eval=np.array(times) * unit,
                    rtol=1e-12, atol=1e-14)
    assert sol.success
    return sol.y - 1


frozen0, trace0, det0, G0 = derived(X0)
root_fast, root_slow = roots(trace0, det0)
gamma0 = root_fast.real
assert gamma0 > 0
dev = evolve(X0, 1e-7, [5 / gamma0, 8 / gamma0])
gamma_time = np.log(abs(dev[0, 1] / dev[0, 0])) * gamma0 / 3
assert abs(gamma_time / gamma0 - 1) < 0.02
decay = -numeric_growth(75.0)
assert decay > 0
assert np.max(np.abs(evolve(75.0, 1e-4, [20 / decay])[:, -1])) < 1e-7

# Stability limit: derived trace against numerical eigenvalues
x_frozen = brentq(lambda x: derived(x)[0], 55, 80)
x_limit = brentq(lambda x: derived(x)[1], 55, 80)
x_numeric = brentq(numeric_growth, 60, 75)
assert abs(x_limit - x_numeric) < 1e-5
assert derived(x_limit)[2] > 0
freq_limit = np.sqrt(derived(x_limit)[2]) / (2 * np.pi)

# Frozen-ion limit: error falls as 1/alpha when detachment weakens
err = [frozen0 - numeric_growth(X0, KD / f) for f in (10, 100)]
assert abs(err[0] / err[1] / 10 - 1) < 0.1
assert err[1] < 0.01 * frozen0

# Without detachment ionization balances attachment: stable
x_bal = brentq(lambda x: np.log(nu_ion(x) / nu_att(x)), 60, 200)
for al in (1.0, 10.0, 100.0):
    n_bal = nu_att(x_bal) / (BETA * al * (1 + al))
    eig = np.linalg.eigvals(jacobian(n_bal, al * n_bal, x_bal, 0.0))
    assert eig.real.max() < 0


# Three-species spatial model with Poisson's equation
def spatial_mode(wavelength, mu_p=0.0, mu_m=0.0, te=0.0,
                 beta_e=0.0, wall=0.0, x=X0):
    n, m = steady(x)
    if beta_e or wall:
        def residual(logs):
            a, b = n * np.exp(logs[0]), m * np.exp(logs[1])
            r = sources(a, b, a + b, x, KD, beta_e, wall)
            return [r[2] / (nu_ion(x) * a), r[1] / (nu_att(x) * a)]
        logs, _, flag, _ = fsolve(residual, [0, 0], full_output=True)
        assert flag == 1 and np.max(np.abs(residual(logs))) < 1e-7
        n, m = n * np.exp(logs[0]), m * np.exp(logs[1])
    p, k, field = n + m, 2 * np.pi / wavelength, x * TD * N_GAS
    args = [n, m, p, x]
    deriv = np.zeros((3, 4))
    for col in range(4):
        z = [complex(a) for a in args]
        step = 1e-20 * args[col]
        z[col] += 1j * step
        deriv[:, col] = sources(*z, KD, beta_e, wall).imag / step
    d_field = QE / (1j * k * EPS0) * np.array([-1.0, -1.0, 1.0])
    mat = deriv[:, :3] + np.outer(deriv[:, 3], d_field) / (TD * N_GAS)
    v = drift(x)
    mat[0] += 1j * k * n * V_SLOPE * v / field * d_field
    mat[0, 0] += 1j * k * v - k**2 * te * v / field
    mat[1] += 1j * k * mu_m * m * d_field
    mat[1, 1] += 1j * k * mu_m * field
    mat[2] -= 1j * k * mu_p * p * d_field
    mat[2, 2] -= 1j * k * mu_p * field
    eig = np.linalg.eigvals(mat)
    return eig[np.argmax(eig.real)]


assert abs(spatial_mode(20.0) / gamma0 - 1) < 1e-2
assert abs(spatial_mode(200.0) / gamma0 - 1) < 2e-3

# Rough parameters for the neglected effects. WALL is a low estimate: it takes
# ambipolar diffusion with electrons at the gas temperature. With electrons at
# 2 eV the loss in this tube is about 2e3 1/s, more than the steady state at
# 55 Td can bear (about 1.5e3 1/s).
MU_P, MU_M, TE, BETA_E = 2e3, 3e3, 2.0, 5e-8
RADIUS, K3, K_DISS = 2.5, 1e-30, 3e-10
D_WALL = 2 * MU_P * const.k * T_GAS / QE
WALL = D_WALL * (2.405 / RADIUS) ** 2
ions = dict(mu_p=MU_P, mu_m=MU_M)
everything = dict(ions, te=TE, beta_e=BETA_E, wall=WALL)
assert spatial_mode(20.0, **everything).real > 0

n0, m0 = steady(X0)
E0, v0 = X0 * TD * N_GAS, drift(X0)
j0 = QE * n0 * v0
a0, i0 = nu_att(X0), nu_ion(X0)
ion_share = (MU_P * (n0 + m0) + MU_M * m0) * E0 / (n0 * v0)
maxwell = EPS0 * E0 / (QE * n0 * v0 * V_SLOPE)
heat_time = 3.5 * N_GAS * const.k * T_GAS / (j0 * E0)
det_time = N_DET / (n0 * K_DISS * N_GAS)

print(f"Pressure {PRESSURE:.1f} Torr, gas {T_GAS:.0f} K, N = {N_GAS:.3e} cm^-3")
print(f"Attachment: A = {A_ATT:.1e} cm^3/s, B = {B_ATT:.0f} Td")
print(f"Ionization: A = {A_ION:.1e} cm^3/s, B = {B_ION:.0f} Td")
print(f"Drift: {V_REF:.1e} cm/s at {X_REF:.0f} Td, log slope {V_SLOPE}")
print(f"Ion-ion recombination {BETA:.1e} cm^3/s")
print(f"Detachers {N_DET:.1e} cm^-3, coefficient {K_DET:.1e} cm^3/s")
print(f"Detachment rate kd = {KD:.2e} 1/s")
print(f"Working point {X0:.0f} Td, field {E0:.2f} V/cm, v = {v0:.3e} cm/s")
print(f"nu_a = {a0:.4e} 1/s, nu_i = {i0:.4e} 1/s")
print(f"Log slopes: attach. {B_ATT/X0:.3f}, ioniz. {B_ION/X0:.3f}")
print(f"s = {1/V_SLOPE:.3f}, G = {G0:.4e} 1/s, s*G = {G0/V_SLOPE:.4e} 1/s")
print(f"nu_a - nu_i = {a0-i0:.4e} 1/s, g = {G0/(a0-i0):.3f}")
print(f"alpha = {m0/n0:.3f}, n = {n0:.3e}, m = {m0:.3e} cm^-3")
print(f"Electron current density {j0*1e3:.3f} mA/cm2")
print(f"Frozen-ion growth rate {frozen0:.4e} 1/s")
print(f"Trace {trace0:.4e} 1/s, determinant {det0:.4e} 1/s^2")
print(f"Root 1: {root_fast.real:.4e} {root_fast.imag:+.2e}i 1/s")
print(f"Root 2: {root_slow.real:.4e} {root_slow.imag:+.2e}i 1/s")
print(f"Growth from time integration {gamma_time:.4e} 1/s")
print(f"Growth time 1/gamma = {1e6/gamma0:.3f} us")
print(f"d ln j/d ln E: static {static0:.3f}, frozen ions {fast0:.3f}")
print(f"Upper limit, frozen ions {x_frozen:.2f} Td")
print(f"Upper limit, two species {x_limit:.2f} Td")
j_lim = QE * steady(x_limit)[0] * drift(x_limit)
print(f"At that limit: j = {j_lim*1e3:.2f} mA/cm2, f = {freq_limit/1e3:.2f} kHz")
print(f"Balance field without detachment {x_bal:.2f} Td")
print("Scan: E/N (Td), nu_i/nu_a, alpha, j (mA/cm2), frozen, full (1/s)")
for x in (50.0, 55.0, 60.0, 65.0, 70.0):
    n, m = steady(x)
    print(f"  {x:.0f} {nu_ion(x)/nu_att(x):.4f} {m/n:.2f} "
          f"{QE*n*drift(x)*1e3:.3f} {derived(x)[0]:.3e} {numeric_growth(x):.3e}")
print(f"Ion mobilities +/-: {MU_P:.0f}, {MU_M:.0f} cm2/Vs; Te = {TE:.1f} eV")
print(f"Electron-ion recombination {BETA_E:.1e} cm^3/s")
print(f"Tube radius {RADIUS:.1f} cm, wall loss rate if Te = Tgas: {WALL:.1f} 1/s")
print(f"Ion current / electron current {ion_share:.3f}")
print("Growth (1/s) at 20 cm wavelength, effects added singly:")
for label, extra in (("none", {}), ("ion current and drift", ions),
                     ("electron diffusion", dict(te=TE)),
                     ("electron-ion recombination", dict(beta_e=BETA_E)),
                     ("wall loss", dict(wall=WALL))):
    print(f"  {label}: {spatial_mode(20.0, **extra).real:.4e}")
print("All effects: wavelength (cm), growth (1/s), |frequency| (kHz)")
for lam in (5.0, 20.0, 50.0):
    w = spatial_mode(lam, **everything)
    print(f"  {lam:.0f} {w.real:.4e} {abs(w.imag)/(2*np.pi*1e3):.2f}")
print(f"Maxwell relaxation time {maxwell*1e9:.3f} ns")
print(f"Three-body attachment / nu_a = {K3*N_GAS**2/a0:.2e} (K3 {K3:.0e} cm^6/s)")
print(f"Energy relaxation: {1.5*TE/E0:.3f} cm, {1.5*TE/(E0*v0)*1e9:.1f} ns")
print(f"Gas heating time {heat_time*1e3:.1f} ms")
print(f"Detacher build-up {det_time*1e3:.1f} ms (K {K_DISS:.0e} cm^3/s)")
print("all good")
```

It prints:

```
Pressure 1.0 Torr, gas 300 K, N = 3.219e+16 cm^-3
Attachment: A = 1.0e-10 cm^3/s, B = 100 Td
Ionization: A = 4.0e-09 cm^3/s, B = 500 Td
Drift: 7.0e+06 cm/s at 50 Td, log slope 0.8
Ion-ion recombination 1.0e-07 cm^3/s
Detachers 3.0e+14 cm^-3, coefficient 2.0e-10 cm^3/s
Detachment rate kd = 6.00e+04 1/s
Working point 55 Td, field 17.70 V/cm, v = 7.555e+06 cm/s
nu_a = 5.2248e+05 1/s, nu_i = 1.4509e+04 1/s
Log slopes: attach. 1.818, ioniz. 9.091
s = 1.250, G = 8.1807e+05 1/s, s*G = 1.0226e+06 1/s
nu_a - nu_i = 5.0797e+05 1/s, g = 1.610
alpha = 8.466, n = 1.810e+09, m = 1.533e+10 cm^-3
Electron current density 2.191 mA/cm2
Frozen-ion growth rate 5.1462e+05 1/s
Trace 4.5137e+05 1/s, determinant 7.4431e+09 1/s^2
Root 1: 4.3423e+05 +0.00e+00i 1/s
Root 2: 1.7141e+04 +0.00e+00i 1/s
Growth from time integration 4.3450e+05 1/s
Growth time 1/gamma = 2.303 us
d ln j/d ln E: static 6.840, frozen ions -0.810
Upper limit, frozen ions 67.17 Td
Upper limit, two species 66.02 Td
At that limit: j = 7.42 mA/cm2, f = 28.96 kHz
Balance field without detachment 108.43 Td
Scan: E/N (Td), nu_i/nu_a, alpha, j (mA/cm2), frozen, full (1/s)
  50 0.0134 7.16 1.121 5.862e+05 5.185e+05
  55 0.0278 8.47 2.191 5.146e+05 4.342e+05
  60 0.0509 9.62 3.933 3.672e+05 2.357e+05
  65 0.0850 10.54 6.683 1.318e+05 3.055e+04
  70 0.1319 11.16 11.009 -2.009e+05 -1.392e+05
Ion mobilities +/-: 2000, 3000 cm2/Vs; Te = 2.0 eV
Electron-ion recombination 5.0e-08 cm^3/s
Tube radius 2.5 cm, wall loss rate if Te = Tgas: 95.7 1/s
Ion current / electron current 0.104
Growth (1/s) at 20 cm wavelength, effects added singly:
  none: 4.3382e+05
  ion current and drift: 3.3694e+05
  electron diffusion: 4.3379e+05
  electron-ion recombination: 4.3284e+05
  wall loss: 4.3380e+05
All effects: wavelength (cm), growth (1/s), |frequency| (kHz)
  5 2.0628e+05 201.36
  20 3.2638e+05 55.14
  50 3.1091e+05 23.95
Maxwell relaxation time 0.894 ns
Three-body attachment / nu_a = 1.98e-03 (K3 1e-30 cm^6/s)
Energy relaxation: 0.169 cm, 22.4 ns
Gas heating time 12.0 ms
Detacher build-up 17.2 ms (K 3e-10 cm^3/s)
all good
```
